# How oxygen pressure shifts the oxygen-atom chemical potential at 600 K

## Problem

A thin oxide film is held at 600 K in oxygen gas. The partial pressure of O$_2$ is lowered from $p_1=1$ atm to $p_2=10^{-6}$ atm at the same temperature, and the film is given time to come to equilibrium with the gas.

(a) Estimate the change in the chemical potential of an oxygen atom, $\mu_{\rm O}$.

(b) By what factor does the concentration of oxygen vacancies change if they are neutral and dilute? What changes if every vacancy is doubly ionized and the vacancies supply all the free electrons?

(c) Which neglected effects matter for a film 50 nm thick?

## Solution

### (a) The chemical potential

The chemical potential $\mu_{\rm O}$ is the free energy gained by the film when one oxygen atom is added at fixed temperature. Oxygen leaves as molecules, so the elementary exchange takes two atoms from the film and adds one molecule to the gas. The free energy changes by

$$
\delta G=-2\mu_{\rm O}+\mu_{{\rm O}_2}.
$$

At equilibrium neither this exchange nor its reverse can lower the free energy, so $\delta G=0$ and

$$
\mu_{\rm O}=\tfrac12\,\mu_{{\rm O}_2}.
$$

The pressure dependence now follows from the gas. For $N$ molecules in a volume $V$, treated as a dilute ideal gas, the Helmholtz free energy is

$$
F=-kT\ln\frac{q^N}{N!}\simeq -kT\,(N\ln q-N\ln N+N),
$$

where $q$ is the partition function of one molecule and $\ln N!\simeq N\ln N-N$ for large $N$. Differentiating at fixed $V$ and $T$ gives

$$
\mu_{{\rm O}_2}=\frac{\partial F}{\partial N}=-kT(\ln q-\ln N-1+1)=-kT\ln\frac{q}{N}.
$$

Translation makes $q$ proportional to the volume. Rotation, vibration and spin contribute factors that depend on temperature alone. Hence $q=Vf(T)$, and with $V/N=kT/p$,

$$
\mu_{{\rm O}_2}=-kT\ln\frac{f(T)\,kT}{p}.
$$

When two pressures are compared at the same $T$, the factor $f(T)kT$ cancels, and so does the choice of energy zero:

$$
\Delta\mu_{\rm O}=\tfrac12\left[\mu_{{\rm O}_2}(p_2)-\mu_{{\rm O}_2}(p_1)\right]=\tfrac12\,kT\ln\frac{p_2}{p_1}.
$$

At 600 K, $kT=0.0517$ eV, and $\ln 10^{-6}=-13.82$. Therefore

$$
\Delta\mu_{\rm O}=\tfrac12(0.0517\ {\rm eV})(-13.82)=-0.357\ {\rm eV},
$$

or $-34.5$ kJ per mole of oxygen atoms. The chemical potential falls by about 0.36 eV. For a mental estimate, each decade of pressure costs $\tfrac12kT\ln10\simeq0.06$ eV at this temperature, and there are six decades.

The pressure in the formula is that of O$_2$, not the total pressure. If a gas mixture of fixed composition is pumped down, the O$_2$ fraction cancels in $p_2/p_1$ and the shift is the same.

### (b) What the shift does to vacancies

**Neutral vacancies.** Making a vacancy removes an atom from the film and hands it to the gas. Its formation energy is therefore $E_f=E_0+\mu_{\rm O}$, where $E_0$ belongs to the film and is taken as independent of gas pressure. A fall in $\mu_{\rm O}$ lowers $E_f$ by the same amount.

For independent sites, an occupied site has statistical weight 1 and an empty one has weight $e^{-E_f/kT}$. With $N_s$ sites per unit volume, the vacancy concentration is

$$
c=N_s\frac{e^{-E_f/kT}}{1+e^{-E_f/kT}}\simeq N_s e^{-E_f/kT}
$$

when few sites are empty. The ratio of the two concentrations is then

$$
\frac{c_2}{c_1}=e^{-\Delta\mu_{\rm O}/kT}=\left(\frac{p_1}{p_2}\right)^{1/2}=1000.
$$

As an illustration, choose $N_s=5\times10^{22}$ cm$^{-3}$ and $E_f=1.00$ eV at 1 atm. At the lower pressure $E_f=1.00-0.357=0.643$ eV. The concentration rises from $2.0\times10^{14}$ to $2.0\times10^{17}$ cm$^{-3}$, which is still dilute.

In an amorphous film the sites are not alike. If all of them remain mostly occupied, the common factor $e^{-\Delta\mu_{\rm O}/kT}$ can be taken outside the average over sites, and the ratio is unchanged. A numerical average of the full occupation formula over a Gaussian spread of formation energies, with mean 1.00 eV and standard deviation 0.10 eV, gives a ratio of 999. The small reduction comes from the denominator $1+e^{-E_f/kT}$, which limits the growth at the sites that are easiest to empty. This reduction grows quickly with the spread, because the low-energy tail supplies most of the vacancies and saturates first. The same average gives about 880 for a standard deviation of 0.15 eV, 330 for 0.20 eV and 27 for 0.30 eV, even though only 0.2% of all sites are empty at the lower pressure in the 0.20 eV case.

**Doubly ionized vacancies.** Each such vacancy releases two electrons, whose energy is set by the Fermi level. Let $\varepsilon$ be the Fermi level measured from the conduction-band edge, and let $E_i$ be the formation energy at 1 atm with $\varepsilon=0$. After a shift $\Delta\mu_{\rm O}$,

$$
c=N_s\exp\left[-\frac{E_i+\Delta\mu_{\rm O}+2\varepsilon}{kT}\right].
$$

If the electrons are few compared with the effective density of states $N_c$, then $n=N_ce^{\varepsilon/kT}$, so $e^{-2\varepsilon/kT}=(N_c/n)^2$. Charge neutrality requires $n=2c$. Substituting $c$ and multiplying by $n^2$ gives

$$
n^3=2N_sN_c^2\exp\left[-\frac{E_i+\Delta\mu_{\rm O}}{kT}\right].
$$

Thus

$$
\frac{n_2}{n_1}=e^{-\Delta\mu_{\rm O}/3kT}=\left(\frac{p_1}{p_2}\right)^{1/6}=10.
$$

The vacancy concentration rises by the same factor, because $c=n/2$. The response is weaker than for neutral vacancies because the added electrons raise the Fermi level, which makes further ionized vacancies more costly.

Take $E_i=1.20$ eV and $N_c=1.4\times10^{19}$ cm$^{-3}$ as a separate model, with neutral vacancies left out. Solving charge neutrality numerically with Fermi–Dirac statistics gives $n=1.18\times10^{17}$ cm$^{-3}$ at 1 atm and $1.15\times10^{18}$ cm$^{-3}$ at $10^{-6}$ atm, a factor of 9.8. The Fermi level rises by 0.12 eV. The formation energy therefore changes by $-0.357+2(0.12)\simeq-0.12$ eV, not by the full $-0.357$ eV. The factor is slightly below 10 because Pauli exclusion begins to matter: a given electron density then needs a higher Fermi level than the exponential law predicts. Leaving out neutral vacancies is justified only if the level $\varepsilon_t$ at which a vacancy captures two electrons lies well above the Fermi level, which is 0.13 eV below the band edge at the lower pressure. A neutral vacancy has formation energy $E_i+2\varepsilon_t$ at 1 atm. For $\varepsilon_t=-0.1$ eV a quarter of the vacancies are neutral at $10^{-6}$ atm and the total number rises by a factor of 13; for $\varepsilon_t=-0.2$ eV the factor is about 150. Singly ionized vacancies must be negligible too. If they dominate, $n=c$ and the same steps give $n^2\propto e^{-\Delta\mu_{\rm O}/kT}$, a fourth-root law with a factor of 32. The chosen inputs do not secure full double ionization. The value of $N_c$ corresponds to an effective mass of 0.34, and with the relative permittivity of 10 used in part (c) a doubly charged centre binds a first electron by about $4(13.6\ {\rm eV})(0.34)/10^2=0.18$ eV and a second by about 0.08 eV in a hydrogenic estimate. With these levels about 60% of the vacancies are doubly ionized at 1 atm and only about a tenth at $10^{-6}$ atm; the electron density rises by a factor of about 17 and the total number of vacancies by about 33. The sixth-root law therefore needs shallower levels than this, as given by a larger permittivity or a lighter mass, or else lower carrier densities. The doubly ionized example is kept below as an idealization. It also treats vacancies and electrons as non-interacting, a limit examined in part (c).

The following cases all start at 1 atm and stay at 600 K. The last two columns use the dilute, non-degenerate formulas.

| Final O$_2$ pressure (atm) | $\Delta\mu_{\rm O}$ (eV) | Neutral vacancies: factor | Ionized case, electrons: factor |
|---|---:|---:|---:|
| $10^{-1}$ | $-0.060$ | 3.2 | 1.5 |
| $10^{-3}$ | $-0.179$ | 32 | 3.2 |
| $10^{-6}$ | $-0.357$ | 1000 | 10 |

### (c) What the estimate neglects

**Gas corrections.** For a slightly non-ideal gas, the volume per molecule is $v\simeq kT/p+B$, where $B$ is the second virial coefficient. Since $d\mu_{{\rm O}_2}=v\,dp$ at fixed temperature, the extra shift per atom is $\tfrac12B(p_2-p_1)$. A Lennard-Jones model with well depth $k\times120$ K and length parameter 0.35 nm gives $B=0.022$ nm$^3$ at 600 K. The correction is $-7\times10^{-6}$ eV, which is negligible here.

The gas also contains some free atoms. Their pressure $p_a$ follows from equating the chemical potential of an atom in the gas to half that of a molecule:

$$
\frac{D_0}{2}+kT\ln\frac{p_a\lambda_a^3}{9kT}=\frac12\mu_{{\rm O}_2}.
$$

Here $D_0\simeq5.1$ eV is the bond energy, $\lambda_a$ is the thermal wavelength of the atom, and 9 counts the states of its ground term, treated as equal in energy. The molecular value comes from summing the translational, rotational, vibrational and spin levels of O$_2$, with rounded rotational and vibrational constants of 1.44 and 1560 cm$^{-1}$. At $10^{-6}$ atm the ratio of atom pressure to O$_2$ pressure is about $4\times10^{-16}$ with these rounded inputs. Including the fine-structure splitting of the atom and using $D_0=5.117$ eV lowers it to about $3\times10^{-16}$. Thermal dissociation can be ignored; a plasma, which makes atoms by other means, is outside this estimate.

**Temperature and pressure errors.** At fixed pressure, $\partial\mu_{\rm O}/\partial T$ is minus half the entropy per molecule. The same level sums give $-1.17$ meV/K at 1 atm and $-1.77$ meV/K at $10^{-6}$ atm. If the low-pressure step is 10 K hotter than the first, $\mu_{\rm O}$ falls by a further 0.018 eV, or 5% of the calculated shift. An error of a factor of two in one pressure has nearly the same effect on $\mu_{\rm O}$, $\tfrac12kT\ln2=0.018$ eV. The effect on the vacancy concentration is not the same, because temperature also enters through $E_f/kT$. In the neutral example, with $E_0$ held fixed, the extra 10 K raises $c_2$ by a factor of 1.7, against 1.4 for the pressure error.

**Space charge.** The relation $n=2c$ assumes that the film is neutral at every point. This holds only at distances of several times the screening length $\sqrt{\epsilon kT/e^2(n+4c)}$ from any charged surface or contact. For the ionized example with a relative permittivity of 10 and mobile vacancies, this length is about 9 nm at 1 atm and 3 nm at $10^{-6}$ atm, which is not negligible against 50 nm. As an illustration, let a contact hold the Fermi level at its 1 atm value while the pressure is lowered. Poisson's equation for the film then gives a mean electron density about 9 times larger but a mean vacancy concentration about 19 times larger, because vacancies accumulate near the contact. In this example $2c/n$ is still about 5 at one screening length from the contact and 1.2 at three. Half of the excess vacancies lie within 0.4 nm of the contact, less than their 2.6 nm spacing there, so the continuum value of 19 is only a rough guide. The factor of 10 needs a film without such band bending.

**Coulomb interaction.** The factor of 10 also needs charges dilute enough not to interact. With a relative permittivity of 10, the distance $e^2/4\pi\epsilon kT$ at which two unit charges interact with energy $kT$ is 2.8 nm, as large as the screening length at $10^{-6}$ atm. Screening lowers the free energy of the charged defects, and more so at the higher density. An extended Debye–Hückel estimate raises the factor to between about 11 and 28 for closest-approach distances from 5 down to 0.5 nm. The estimate is crude at this coupling, and it treats as classical points electrons whose thermal wavelength is about 5 nm, but the effect is larger than the Pauli correction and opposite in sign.

**Surface exchange.** Changing the gas pressure does not at once change $\mu_{\rm O}$ inside the film. The flux of molecules striking the surface is their number density times the mean inward velocity:

$$
J=\frac{p}{kT}\int_0^\infty u\sqrt{\frac{m}{2\pi kT}}\,e^{-mu^2/2kT}\,du
=\frac{p}{\sqrt{2\pi mkT}}.
$$

At $10^{-6}$ atm this is $1.93\times10^{17}$ cm$^{-2}$ s$^{-1}$. Let $s$ be the probability that a colliding molecule is incorporated when the film has reached its final vacancy concentration $c_2$. In a simple model, release is constant because lattice oxygen is abundant, while incorporation varies as $c^2$ because a molecule fills two vacancies. The two rates balance at $c_2$, where each equals $2sJ$ atoms per unit area and time. For a film of thickness $L$ with a uniform vacancy concentration,

$$
L\frac{dc}{dt}=2sJ\left[1-\left(\frac{c}{c_2}\right)^2\right],
\qquad \tau=\frac{c_2L}{2sJ}.
$$

Starting from $c\ll c_2$, the solution is $c/c_2\simeq\tanh(t/\tau)$, which reaches 76% at $t=\tau$. For the neutral example, setting $\tau=3600$ s gives

$$
s=\frac{(1.99\times10^{17})(5\times10^{-6})}{2(1.93\times10^{17})(3600)}
=7.2\times10^{-10}.
$$

A smaller $s$ would require more than an hour to reach that level. This threshold is less easy to meet than it looks. The vacant fraction is only $c_2/N_s=4\times10^{-6}$, so the chance of striking two adjacent vacancies directly is of order $z(c_2/N_s)^2\simeq1\times10^{-10}$ for $z=6$ neighbours, below the value needed. Direct filling of vacancy pairs is therefore too slow in this example, and another route is needed, such as mobile adsorbed oxygen or a vacancy-rich surface. The rate law then changes. If adsorbed atoms stay in equilibrium with the gas and fill vacancies one at a time, the bracket becomes $1-c/c_2$ and the level reached at $t=\tau$ is 63% instead of 76%. If instead the slow step is the splitting and re-forming of O$_2$ on the surface, the density of adsorbed atoms varies as $1/c$, the bracket becomes $(c_2/c)^2-1$, and the level reached is 96%.

**Diffusion.** Even with a fast surface, vacancies must spread through the film. Let $D$ be the diffusion coefficient of the vacancy concentration. The characteristic time is $L^2/D$, and setting it to one hour gives

$$
D=\frac{(5\times10^{-6}\ {\rm cm})^2}{3600\ {\rm s}}=6.9\times10^{-15}\ {\rm cm^2/s}.
$$

For an open surface held at its final concentration and a sealed substrate, the slowest diffusion mode is a quarter sine wave. It carries a fraction $8/\pi^2$ of the initial deficit and decays as $e^{-\pi^2Dt/4L^2}$. After $t=L^2/D$ the remaining fraction is about $(8/\pi^2)e^{-\pi^2/4}=0.07$, so the change is 93% complete. Each threshold assumes that the other step is fast. With both $s$ and $D$ at their threshold values, the change is only about 64% complete after one hour for the $c^2$ rate law, and 53% for the linear one.

### Reading the result for a real film

The film parameters above are chosen model values, not properties calculated for a particular material. The results for the film also assume equilibrium with O$_2$, which a real anneal may not reach. If no oxygen is exchanged, the film's oxygen content does not respond, and the 0.357 eV describes the gas alone. Hydrogen or other reducing gases can also drive the film towards a lower oxygen potential than the O$_2$ gauge suggests. Hydrogen in the film may supply electrons too, in which case the relation $n=2c$ and the sixth-root law no longer apply. The shift in $\mu_{\rm O}$ is thus a reliable statement about the O$_2$ reservoir, while its effect on the film depends on exchange, defect charge and other dopants. The vacancy laws also assume that the oxide remains the stable phase over the whole pressure range. An estimate from standard formation enthalpies and entropies puts the reduction of MnO$_2$ to Mn$_2$O$_3$ near $10^{-3}$ atm at 600 K; in such a case the equilibrium response is a change of phase, not a dilute vacancy population.
